**Quantum-well gain parameters from two laser thresholds**

For the modal power gain \(G=G_0\ln(J/J_{\rm tr})\), the two thresholds give \(G_0=28.10\ \mathrm{cm^{-1}}\) and \(J_{\rm tr}=186.8\ \mathrm{A/cm^2}\). Here \(J\) is the terminal current density, \(J_{\rm tr}\) its value at transparency, and \(G_0\) the gain added when \(J\) is multiplied by \(e\). The program integrates the optical power over a cavity round trip, solves numerically for both unknowns, and asserts agreement with the closed formulas. It also asserts the predicted thresholds at other lengths, the error exponents of \(J_{\rm tr}\), and the invariance of \(G_0\) under a common injection efficiency. A two-subband band model is fitted to the same thresholds, and the logarithmic law is asserted to follow its gain within 2 percent between them. The output shows band-model transparency values of 185.9 and 194.2 A/cm² for two hole masses, against 24.5 A/cm² for a straight-line gain law. A rough heating estimate raises \(G_0\) to 31.3 cm⁻¹ and leaves \(J_{\rm tr}\) almost unchanged.

## Check in Python

```python
"""Extraction of quantum-well gain parameters from two laser thresholds.
Result under test, for modal power gain G(J) = G0 ln(J/Jtr):
  G0  = ln(1/R) (1/L1 - 1/L2) / ln(J1/J2)
  Jtr = J2 exp(-(a + ln(1/R)/L2) / G0)
R: facet power reflectivity; a: internal loss (1/cm); L1, L2: lengths (cm);
J1, J2: threshold current densities (A/cm2); Jtr: transparency value.
The independent road integrates the power over a cavity round trip.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, fsolve

R, a = 0.32, 10.0
L1, L2 = 0.05, 0.10
J1, J2 = 600.0, 400.0


def extract(j1=J1, j2=J2, refl=R, loss1=a, loss2=a):
    """Closed-form extraction, allowing different losses in the lasers."""
    total1 = loss1 + np.log(1 / refl) / L1
    total2 = loss2 + np.log(1 / refl) / L2
    g0 = (total1 - total2) / np.log(j1 / j2)
    return g0, j2 * np.exp(-total2 / g0)


def log_round_trip(net_gain, length, steps=200):
    """Integrate dP/dz = net_gain*P there and back, with both mirrors."""
    power, h = 1.0, length / steps
    for _ in range(2):
        for _ in range(steps):
            k1 = net_gain * power
            k2 = net_gain * (power + h * k1 / 2)
            k3 = net_gain * (power + h * k2 / 2)
            k4 = net_gain * (power + h * k3)
            power += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        power *= R
    return np.log(power)


def extract_numerically(j1, j2):
    """Find G0 and Jtr by demanding unit round-trip power in both lasers."""
    def residual(x):
        g0, log_jtr = 10 * x[0], x[1]
        return [log_round_trip(g0 * (np.log(j) - log_jtr) - a, length)
                for j, length in ((j1, L1), (j2, L2))]
    x, _, flag, message = fsolve(residual, [2.5, np.log(150.0)],
                                 full_output=True)
    assert flag == 1, message
    return 10 * x[0], np.exp(x[1])


# Main extraction and its independent check
mirror_log = np.log(1 / R)
am1, am2 = mirror_log / L1, mirror_log / L2
G1, G2 = a + am1, a + am2
G0, Jtr = extract()
G0_num, Jtr_num = extract_numerically(J1, J2)
assert abs(G0_num / G0 - 1) < 1e-6
assert abs(Jtr_num / Jtr - 1) < 1e-6

# Predictions for other lengths, checked by root search on the round trip
Jinf = J2**2 / J1


def threshold_numeric(length, low, high):
    return brentq(lambda j: log_round_trip(
        G0_num * np.log(j / Jtr_num) - a, length), low, high)


J250 = Jinf * np.exp(mirror_log / (0.025 * G0))
J2000 = Jinf * np.exp(mirror_log / (0.2 * G0))
assert abs(threshold_numeric(0.025, 500, 3000) / J250 - 1) < 1e-6
assert abs(threshold_numeric(0.2, 250, 600) / J2000 - 1) < 1e-6
J_long = threshold_numeric(10.0, 200, 400)
assert abs(J_long / Jinf - 1) < 0.005  # finite 10 cm length shifts by 0.4%

# Error exponents from numerical re-extraction
w = G2 / (am1 - am2)
d = 1e-3
exponents = []
for k in (0, 1):
    up, down = [J1, J2], [J1, J2]
    up[k] *= np.exp(d)
    down[k] *= np.exp(-d)
    exponents.append(np.log(extract_numerically(*up)[1]
                            / extract_numerically(*down)[1]) / (2 * d))
assert abs(exponents[0] + w) < 1e-3
assert abs(exponents[1] - 1 - w) < 1e-3

# A common injection efficiency rescales Jtr but leaves G0 unchanged
efficiency = 0.8
G0_eff, Jtr_eff = extract_numerically(efficiency * J1, efficiency * J2)
assert abs(G0_eff / G0 - 1) < 1e-6
assert abs(Jtr_eff / (efficiency * Jtr) - 1) < 1e-6

# Straight-line gain law through the same two points
slope = (G1 - G2) / (J1 - J2)
Jtr_line = J2 - G2 / slope
J250_line = Jtr_line + (a + mirror_log / 0.025) / slope
J2000_line = Jtr_line + (a + mirror_log / 0.2) / slope

# Band model: u = sheet density / (electron density of states * kT)
T, m_e = 300.0, 0.06
eps = np.linspace(0, 80, 4001)  # transition energy above edge, in kT
Nc = m_e * const.m_e * const.k * T / (np.pi * const.hbar**2) * 1e-4


def fermi(energy, filling):
    return 1 / (1 + np.exp(energy) / np.expm1(filling))


assert abs(simpson(fermi(eps, 1.7), x=eps) - 1.7) < 1e-6


def band_model(m_h):
    ratio = m_h / m_e

    def inversion(u):
        return fermi(0.0, u) + fermi(0.0, u / ratio) - 1

    def rate(u):
        fe = fermi(eps * ratio / (1 + ratio), u)
        fh = fermi(eps / (1 + ratio), u / ratio)
        return simpson(fe * fh, x=eps)

    def density_at(multiple, u):
        return brentq(lambda v: rate(v) - multiple * rate(u), u, 3 * u)

    u_tr = brentq(inversion, 0.1, 10)
    u2 = brentq(lambda u: inversion(density_at(J1 / J2, u)) / inversion(u)
                - G1 / G2, 1.02 * u_tr, 10)
    g_max = G2 / inversion(u2)
    u1 = density_at(J1 / J2, u2)
    assert abs(g_max * inversion(u1) / G1 - 1) < 1e-6
    worst = 0.0
    for u in np.linspace(u2, u1, 21):
        j = J2 * rate(u) / rate(u2)
        gain = g_max * inversion(u)
        worst = max(worst, abs(G0 * np.log(j / Jtr) / gain - 1))
    assert worst < 0.02  # log law follows the band model between the data
    u_long = brentq(lambda u: g_max * inversion(u)
                    - a - mirror_log / 0.2, u_tr, u2)
    return (J2 * rate(u_tr) / rate(u2), g_max, u_tr * Nc, worst,
            J2 * rate(u_long) / rate(u2))


# Heating estimate: all electrical power crosses the substrate as heat
voltage, thickness, conductivity, T0 = 1.4, 100e-6, 45.0, 150.0
rise1, rise2 = [j * 1e4 * voltage * thickness / conductivity
                for j in (J1, J2)]
G0_cool, Jtr_cool = extract(J1 * np.exp(-rise1 / T0),
                            J2 * np.exp(-rise2 / T0))

print(f"Input lengths: {L1*1e4:.0f} and {L2*1e4:.0f} um")
print(f"Input thresholds: {J1:.0f} and {J2:.0f} A/cm2")
print(f"Input R = {R:.2f}; internal loss = {a:.1f} 1/cm")
print(f"ln(1/R) = {mirror_log:.5f}; ln(J1/J2) = {np.log(J1/J2):.5f}")
print(f"Mirror losses: {am1:.3f} and {am2:.3f} 1/cm")
print(f"Threshold modal gains: {G1:.3f} and {G2:.3f} 1/cm")
print(f"Difference of threshold gains = {G1-G2:.3f} 1/cm")
print(f"G0 = {G0:.3f} 1/cm = {G0*100:.1f} 1/m")
print(f"Exponents G/G0: {G1/G0:.5f} and {G2/G0:.5f}")
print(f"Jtr = {Jtr:.2f} A/cm2 = {Jtr*1e4:.4e} A/m2")
print(f"Jtr from laser 1 = {J1*np.exp(-G1/G0):.2f} A/cm2")
print(f"Round-trip solution: G0 = {G0_num:.3f} 1/cm")
print(f"Round-trip solution: Jtr = {Jtr_num:.2f} A/cm2")
print(f"Infinite-length threshold = {Jinf:.2f} A/cm2")
print(f"Factor exp(-a/G0) = {np.exp(-a/G0):.5f}")
print(f"Numerical threshold at 10 cm = {J_long:.2f} A/cm2")
print(f"Jtr exponents for J1, J2: {exponents[0]:.3f}, {exponents[1]:.3f}")
print(f"G0 exponent for J1 = {-1/np.log(J1/J2):.3f}")
print(f"Efficiency {efficiency:.1f}: G0 = {G0_eff:.3f} 1/cm")
print(f"Efficiency {efficiency:.1f}: well Jtr = {Jtr_eff:.2f} A/cm2")
for label, values in (
        ("J1 up 5%", extract(j1=1.05 * J1)),
        ("R = 0.30", extract(refl=0.30)),
        ("R = 0.34", extract(refl=0.34)),
        ("loss 8 1/cm", extract(loss1=8, loss2=8)),
        ("loss 12 1/cm", extract(loss1=12, loss2=12)),
        ("short-laser loss 11 1/cm", extract(loss1=11))):
    print(f"{label}: G0 = {values[0]:.2f} 1/cm, Jtr = {values[1]:.1f} A/cm2")
print(f"Linear law: slope = {slope:.5f} cm/A, Jtr = {Jtr_line:.1f} A/cm2")
print(f"250 um threshold: log {J250:.1f}, linear {J250_line:.1f} A/cm2")
print(f"2000 um threshold: log {J2000:.1f}, linear {J2000_line:.1f} A/cm2")
print(f"Band model: T = {T:.0f} K, electron mass = {m_e:.2f} m0")
for m_h in (0.18, 0.40):
    jt, gm, nt, dev, jl = band_model(m_h)
    print(f"Hole mass {m_h:.2f} m0: Jtr = {jt:.1f} A/cm2")
    print(f"  maximum modal gain = {gm:.1f} 1/cm")
    print(f"  transparency sheet density = {nt:.2e} 1/cm2")
    print(f"  largest log-law gain deviation, 400-600 A/cm2 = {100*dev:.2f} %")
    print(f"  2000 um threshold = {jl:.1f} A/cm2")
print(f"Heating inputs: {voltage:.1f} V, substrate {thickness*1e6:.0f} um")
print(f"  conductivity {conductivity:.0f} W/(m K), T0 = {T0:.0f} K")
print(f"Temperature rises: {rise1:.1f} and {rise2:.1f} K")
print(f"Heat-corrected G0 = {G0_cool:.2f} 1/cm")
print(f"Heat-corrected Jtr = {Jtr_cool:.1f} A/cm2")
print("PASS")
```

Printed output:

```
Input lengths: 500 and 1000 um
Input thresholds: 600 and 400 A/cm2
Input R = 0.32; internal loss = 10.0 1/cm
ln(1/R) = 1.13943; ln(J1/J2) = 0.40547
Mirror losses: 22.789 and 11.394 1/cm
Threshold modal gains: 32.789 and 21.394 1/cm
Difference of threshold gains = 11.394 1/cm
G0 = 28.102 1/cm = 2810.2 1/m
Exponents G/G0: 1.16678 and 0.76131
Jtr = 186.82 A/cm2 = 1.8682e+06 A/m2
Jtr from laser 1 = 186.82 A/cm2
Round-trip solution: G0 = 28.102 1/cm
Round-trip solution: Jtr = 186.82 A/cm2
Infinite-length threshold = 266.67 A/cm2
Factor exp(-a/G0) = 0.70058
Numerical threshold at 10 cm = 267.75 A/cm2
Jtr exponents for J1, J2: -1.878, 2.878
G0 exponent for J1 = -2.466
Efficiency 0.8: G0 = 28.102 1/cm
Efficiency 0.8: well Jtr = 149.46 A/cm2
J1 up 5%: G0 = 25.08 1/cm, Jtr = 170.5 A/cm2
R = 0.30: G0 = 29.69 1/cm, Jtr = 190.4 A/cm2
R = 0.34: G0 = 26.61 1/cm, Jtr = 183.1 A/cm2
loss 8 1/cm: G0 = 28.10 1/cm, Jtr = 200.6 A/cm2
loss 12 1/cm: G0 = 28.10 1/cm, Jtr = 174.0 A/cm2
short-laser loss 11 1/cm: G0 = 30.57 1/cm, Jtr = 198.7 A/cm2
Linear law: slope = 0.05697 cm/A, Jtr = 24.5 A/cm2
250 um threshold: log 1350.0, linear 1000.0 A/cm2
2000 um threshold: log 326.6, linear 300.0 A/cm2
Band model: T = 300 K, electron mass = 0.06 m0
Hole mass 0.18 m0: Jtr = 185.9 A/cm2
  maximum modal gain = 78.3 1/cm
  transparency sheet density = 7.43e+11 1/cm2
  largest log-law gain deviation, 400-600 A/cm2 = 0.13 %
  2000 um threshold = 327.2 A/cm2
Hole mass 0.40 m0: Jtr = 194.2 A/cm2
  maximum modal gain = 109.1 1/cm
  transparency sheet density = 1.01e+12 1/cm2
  largest log-law gain deviation, 400-600 A/cm2 = 0.25 %
  2000 um threshold = 328.8 A/cm2
Heating inputs: 1.4 V, substrate 100 um
  conductivity 45 W/(m K), T0 = 150 K
Temperature rises: 18.7 and 12.4 K
Heat-corrected G0 = 31.30 1/cm
Heat-corrected Jtr = 185.9 A/cm2
PASS
```
